**Quadrupole factors of rotating molecules and ammonia inversion satellites**

The program tests the first-order energy $E_F=G\,Y(J,I,F)$, where $G=\frac{2}{J(J+1)}\sum_g\chi_{gg}\langle J_g^2\rangle$, $\chi_{gg}$ are the coupling constants along the body axes and $Y$ is the Casimir function of the rotational, nuclear and total spins $J$, $I$, $F$. For an axial gradient in a symmetric top, $G=\chi[3K^2/(J(J+1))-1]$. It integrates rotational wavefunctions over the Euler angles and asserts the tensor operator identity for $J=1$ to 3, the symmetric-top levels for $I=1$ and $3/2$, and the asymmetric-top levels for $I=1$ with a mixed gradient component present. It also asserts that mean squared angular momenta equal derivatives of the rotational energy. Satellite positions and strengths are compared with spectra from the directly integrated Hamiltonian for four $(J,K)$ pairs, and the first-order structure of $(3,2)$ is asserted to vanish. The Hartree–Fock field gradient of ammonia is asserted to be axial, and its electronic part is compared with an integration over the electron density. The output gives $\chi\approx-4.6$ MHz with a rough nuclear moment, and satellites of the $(1,1)$ line at about $\pm0.68$ and $\pm1.7$ MHz.

## Check in Python

```python
"""Nuclear quadrupole structure of rotating molecules.

Result under test, first order in the quadrupole energy:
    E_F = G * Y(J, I, F),   G = 2/(J(J+1)) * sum_g chi_gg <J_g^2>
For an axial gradient in a symmetric top: G = chi * (3K^2/(J(J+1)) - 1).
J, K: rotational quantum numbers; I: nuclear spin; F: total spin;
chi_gg = e Q V_gg / h: coupling constants along body axes g;
Y: Casimir function. Body axes (x, y, z) are (b, c, a) for the asymmetric top.
The direct side integrates rotational wavefunctions over the Euler angles.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize
from pyscf import gto, scf, dft


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    jx = (raising + raising.T) / 2
    jy = (raising - raising.T) / 2j
    return np.array([jx, jy, np.diag(m)], dtype=complex)


def quadrupole_operators(j):
    """3/2 (J_i J_j + J_j J_i) - delta_ij J^2 as an array [i, j, :, :]."""
    s = spin_matrices(j)
    one = np.eye(s.shape[1])
    return np.array([[1.5 * (s[a] @ s[b] + s[b] @ s[a])
                      - (a == b) * j * (j + 1) * one
                      for b in range(3)] for a in range(3)])


# Euler-angle product grid, exact for the trigonometric polynomials used here
N_ANGLE = 16
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(12)
theta_nodes = np.arccos(cos_nodes)
angle_nodes = 2 * np.pi * np.arange(N_ANGLE) / N_ANGLE
theta_index, phi, chi_angle = [a.ravel() for a in np.meshgrid(
    np.arange(12), angle_nodes, angle_nodes, indexing="ij")]
theta_index = theta_index.astype(int)
theta = theta_nodes[theta_index]
weights = cos_weights[theta_index] * (2 * np.pi / N_ANGLE) ** 2


def z_rotation(angle):
    c, s, o = np.cos(angle), np.sin(angle), np.zeros_like(angle)
    return np.array([[c, -s, o], [s, c, o], [o, o, o + 1]])


def y_rotation(angle):
    c, s, o = np.cos(angle), np.sin(angle), np.zeros_like(angle)
    return np.array([[c, o, s], [o, o + 1, o], [-s, o, c]])


# direction cosines: first index laboratory axis, second index body axis
cosines = np.einsum("abp,bcp,cdp->adp", z_rotation(phi), y_rotation(theta),
                    z_rotation(chi_angle))


def rotor_functions(J):
    """Wavefunctions [M, K, grid point], M and K running from J to -J."""
    m = J - np.arange(2 * J + 1)
    jy = spin_matrices(J)[1]
    d = np.array([expm(-1j * t * jy).real for t in theta_nodes])
    return (np.sqrt((2 * J + 1) / (8 * np.pi ** 2))
            * d[theta_index].transpose(1, 2, 0)
            * np.exp(1j * m[:, None, None] * phi)
            * np.exp(1j * m[None, :, None] * chi_angle))


def integrate(functions, operator_values):
    return (functions.conj() * weights * operator_values) @ functions.T


def direct_hamiltonian(J, k_amplitudes, body_tensor, I):
    """Quadrupole matrix from its definition, and axial dipole matrix."""
    functions = np.einsum("k,mkp->mp", k_amplitudes, rotor_functions(J))
    lab = np.einsum("igp,gh,jhp->ijp", cosines, body_tensor, cosines)
    nuclear = quadrupole_operators(I) / (I * (2 * I - 1))
    H = sum(np.kron(integrate(functions, lab[i, j]), nuclear[i, j])
            for i in range(3) for j in range(3)) / 6
    dipole = np.kron(integrate(functions, cosines[2, 2]),
                     np.eye(int(round(2 * I)) + 1))
    return H, dipole


def casimir(J, I, F):
    C = F * (F + 1) - I * (I + 1) - J * (J + 1)
    return ((0.75 * C * (C + 1) - I * (I + 1) * J * (J + 1))
            / (2 * (2 * J - 1) * (2 * J + 3) * I * (2 * I - 1)))


def formula_levels(J, I, G):
    values = []
    for F in np.arange(abs(J - I), J + I + 0.5):
        values += [G * casimir(J, I, F)] * int(round(2 * F + 1))
    return np.sort(values)


def top_factor(J, K):
    return 3 * K ** 2 / (J * (J + 1)) - 1


# Operator identity for a general traceless gradient tensor
general = np.array([[0.7, 0.4, -0.3], [0.4, -1.9, 0.6], [-0.3, 0.6, 1.2]])
for J in (1, 2, 3):
    size = (2 * J + 1) ** 2
    functions = rotor_functions(J).reshape(size, -1)
    overlap = integrate(functions, np.ones_like(theta))
    assert np.allclose(overlap, np.eye(size), atol=1e-10)
    body_J = spin_matrices(J).conj()  # reversed commutation relations
    body_part = np.einsum("gh,gab,hbc->ac", general, body_J, body_J)
    prefactor = 2 / (J * (J + 1) * (2 * J - 1) * (2 * J + 3))
    lab_part = quadrupole_operators(J)
    for i in range(3):
        for j in range(3):
            values = np.einsum("gp,gh,hp->p", cosines[i], general, cosines[j])
            assert np.allclose(integrate(functions, values),
                               prefactor * np.kron(lab_part[i, j], body_part),
                               atol=1e-10)

# Symmetric-top levels for two nuclear spins
axial = np.diag([-0.5, -0.5, 1.0])
for J in (1, 2, 3):
    for K in range(J + 1):
        amplitudes = np.eye(2 * J + 1)[J - K]
        for I in (1, 1.5):
            H, _ = direct_hamiltonian(J, amplitudes, axial, I)
            assert np.allclose(np.linalg.eigvalsh(H),
                               formula_levels(J, I, top_factor(J, K)),
                               atol=1e-10)


# Asymmetric top: mean squares from energy derivatives
def rotor_hamiltonian(J, abc):
    x, y, z = spin_matrices(J).conj()
    return abc[0] * z @ z + abc[1] * x @ x + abc[2] * y @ y


def mean_squares(J, abc, step=1e-3):
    columns = []
    for shift in step * np.eye(3):
        up = np.linalg.eigvalsh(rotor_hamiltonian(J, abc + shift))
        down = np.linalg.eigvalsh(rotor_hamiltonian(J, abc - shift))
        columns.append((up - down) / (2 * step))
    return np.array(columns).T


rot_constants = np.array([10.0, 6.0, 4.0])    # A, B, C in GHz
chi_abc = np.array([3.0, -1.0, -2.0])         # aa, bb, cc in MHz
# body order (b, c, a); the mixed component ab must not contribute
model_tensor = np.array([[-1.0, 0, 0.8], [0, -2.0, 0], [0.8, 0, 3.0]])
for J in (1, 2, 3):
    squares = mean_squares(J, rot_constants)
    _, states = np.linalg.eigh(rotor_hamiltonian(J, rot_constants))
    x, y, z = spin_matrices(J).conj()
    for level in range(2 * J + 1):
        v = states[:, level]
        averages = [(v.conj() @ op @ op @ v).real for op in (z, x, y)]
        assert np.allclose(averages, squares[level], atol=1e-5)
        G = 2 * chi_abc @ squares[level] / (J * (J + 1))
        H, _ = direct_hamiltonian(J, v, model_tensor, 1)
        # tolerance set by the finite-difference derivatives
        assert np.allclose(np.linalg.eigvalsh(H), formula_levels(J, 1, G),
                           atol=2e-5)


# Inversion satellites for I = 1
def satellite_offsets(J, K, coupling):
    size = 0.75 * abs(coupling * top_factor(J, K))
    return size * (J + 1) / (2 * J + 3), size * J / (2 * J - 1)


def line_fractions(J):
    """Main line, one inner satellite, one outer satellite."""
    def same_F(F):
        if F == 0:
            return 0.0
        g = (F * (F + 1) + J * (J + 1) - 2) / (2 * F * (F + 1))
        return g ** 2 * F * (F + 1) * (2 * F + 1) / 3

    def row_sum(F):
        return (2 * F + 1) * J * (J + 1) / 3

    total = (2 * J + 1) * J * (J + 1)
    main = sum(same_F(F) for F in (J - 1, J, J + 1))
    inner = row_sum(J + 1) - same_F(J + 1)
    outer = row_sum(J - 1) - same_F(J - 1)
    return main / total, inner / total, outer / total


for J, K in ((1, 1), (2, 1), (2, 2), (3, 3)):
    H, dipole = direct_hamiltonian(J, np.eye(2 * J + 1)[J - K], axial, 1)
    energy, vectors = np.linalg.eigh(H)
    strength = abs(vectors.conj().T @ dipole @ vectors) ** 2
    strength /= strength.sum()
    difference = energy[:, None] - energy[None, :]
    inner, outer = satellite_offsets(J, K, 1.0)
    main_part, inner_part, outer_part = line_fractions(J)
    for offset, part in ((0, main_part), (inner, inner_part),
                         (-inner, inner_part), (outer, outer_part),
                         (-outer, outer_part)):
        found = strength[abs(difference - offset) < 1e-8].sum()
        assert abs(found - part) < 1e-9
H, _ = direct_hamiltonian(3, np.eye(7)[1], axial, 1)
assert np.max(abs(H)) < 1e-10  # J = 3, K = 2 has no first-order structure


# Ammonia: geometry and field gradient at nitrogen
def ammonia(parameters, basis):
    bond, tilt = parameters
    atoms = [("N", (0.0, 0.0, 0.0))]
    for k in range(3):
        a = 2 * np.pi * k / 3
        atoms.append(("H", (bond * np.sin(tilt) * np.cos(a),
                            bond * np.sin(tilt) * np.sin(a),
                            bond * np.cos(tilt))))
    return gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)


def run_hf(mol):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


search = minimize(lambda p: run_hf(ammonia(p, "def2-svp")).e_tot, [1.0, 1.19],
                  method="Nelder-Mead",
                  options={"xatol": 2e-4, "fatol": 1e-7, "maxiter": 60,
                           "initial_simplex": [[1.0, 1.19], [1.02, 1.19],
                                               [1.0, 1.15]]})
assert search.success
bond, tilt = search.x
hnh_angle = 2 * np.degrees(np.arcsin(np.sin(tilt) * np.sin(np.pi / 3)))
mol = ammonia(search.x, "def2-tzvp")
density = run_hf(mol).make_rdm1()
nao = mol.nao
with mol.with_rinv_origin(mol.atom_coord(0)):
    second = (mol.intor("int1e_ipiprinv", comp=9)
              + mol.intor("int1e_iprinvip", comp=9)).reshape(3, 3, nao, nao)
second = second + second.transpose(0, 1, 3, 2)
electronic = -np.einsum("ijab,ba->ij", second, density)
electronic -= np.eye(3) * np.trace(electronic) / 3
positions = mol.atom_coords()
nuclear = np.zeros((3, 3))
for charge, r in zip(mol.atom_charges()[1:], positions[1:] - positions[0]):
    d = np.linalg.norm(r)
    nuclear += charge * (3 * np.outer(r, r) - d ** 2 * np.eye(3)) / d ** 5
gradient = electronic + nuclear
q = gradient[2, 2]
assert np.allclose(gradient, np.diag([-q / 2, -q / 2, q]), atol=1e-5)

grid = dft.gen_grid.Grids(mol)
grid.level = 4
grid.prune = None
grid.build()
ao = dft.numint.eval_ao(mol, grid.coords)
rho = np.einsum("pa,pa->p", ao @ density, ao)
r = grid.coords - positions[0]
distance = np.linalg.norm(r, axis=1)
grid_electronic = -np.sum(grid.weights * rho
                          * (3 * r[:, 2] ** 2 - distance ** 2) / distance ** 5)
# tolerance covers the numerical molecular integration grid
assert abs(grid_electronic - electronic[2, 2]) < 2e-3

bohr = const.physical_constants["Bohr radius"][0]
hartree_hz = const.physical_constants["hartree-hertz relationship"][0]
Q_barn = 0.020  # rough nuclear moment of nitrogen-14
chi = q * Q_barn * 1e-28 / bohr ** 2 * hartree_hz / 1e6

# Rough scale, an overestimate, for the shifts from the neglected mixing
# of J = 1 with J = 2 at K = 1
masses = np.array([14.0, 1.0, 1.0, 1.0]) * const.atomic_mass
centred = positions * bohr
centred = centred - masses @ centred / masses.sum()
inertia = masses @ (centred[:, 1] ** 2 + centred[:, 2] ** 2)
B_ghz = const.h / (8 * np.pi ** 2 * inertia) / 1e9
mixing_hz = (chi * 1e6) ** 2 / (4 * B_ghz * 1e9)

print("AMMONIA, Hartree-Fock, nitrogen-14 (I = 1)")
print(f"N-H bond length, def2-SVP: {bond:.3f} angstrom")
print(f"H-N-H angle, def2-SVP: {hnh_angle:.1f} degrees")
print(f"electronic part of V_zz, def2-TZVP: {electronic[2, 2]:.4f} a.u.")
print(f"same part by density integration: {grid_electronic:.4f} a.u.")
print(f"nuclear part of V_zz: {nuclear[2, 2]:.4f} a.u.")
print(f"total axial gradient q: {q:.4f} a.u.")
print(f"nuclear quadrupole moment, rough input: {Q_barn:.3f} barn")
print(f"coupling constant chi = eQq/h: {chi:.3f} MHz")
print(f"rotational constant B, mass numbers as masses: {B_ghz:.0f} GHz")
print(f"J-mixing scale chi^2/(4B): {mixing_hz:.0f} Hz")
print("Hyperfine energies for J = K = 1:")
for F in (0, 1, 2):
    Y = casimir(1, 1, F)
    print(f"  F={F}: Y = {Y:.3f}, E = {chi * top_factor(1, 1) * Y:.3f} MHz")
print("Inversion lines: factor f; satellite offsets (+ and -) in MHz")
for J, K in ((1, 1), (2, 1), (2, 2), (3, 2), (3, 3)):
    inner, outer = satellite_offsets(J, K, chi)
    print(f"  J={J} K={K}: f = {top_factor(J, K):.3f}, "
          f"inner {inner:.3f}, outer {outer:.3f}")
print("Fraction of total strength: main, each inner, each outer")
for J in (1, 2, 3):
    a, b, c = line_fractions(J)
    print(f"  J={J}: {a:.4f}, {b:.4f}, {c:.4f}")
print("MODEL ASYMMETRIC TOP, J = 2")
print("A, B, C = " + ", ".join(f"{v:.1f}" for v in rot_constants) + " GHz")
print("chi_aa, chi_bb, chi_cc = "
      + ", ".join(f"{v:.1f}" for v in chi_abc) + " MHz")
print(f"mixed component chi_ab = {model_tensor[0, 2]:.1f} MHz")
print("Level: energy (GHz); <Ja^2>, <Jb^2>, <Jc^2>; G (MHz)")
levels = np.linalg.eigvalsh(rotor_hamiltonian(2, rot_constants))
for name, energy, s in zip(("2_02", "2_12", "2_11", "2_21", "2_20"),
                           levels, mean_squares(2, rot_constants)):
    G = 2 * chi_abc @ s / 6
    print(f"  {name}: {energy:.3f}; {s[0]:.4f}, {s[1]:.4f}, {s[2]:.4f}; "
          f"{G:.4f}")
print("checks complete")
```

Printed output:

```
AMMONIA, Hartree-Fock, nitrogen-14 (I = 1)
N-H bond length, def2-SVP: 1.006 angstrom
H-N-H angle, def2-SVP: 106.9 degrees
electronic part of V_zz, def2-TZVP: -0.7157 a.u.
same part by density integration: -0.7157 a.u.
nuclear part of V_zz: -0.2543 a.u.
total axial gradient q: -0.9700 a.u.
nuclear quadrupole moment, rough input: 0.020 barn
coupling constant chi = eQq/h: -4.558 MHz
rotational constant B, mass numbers as masses: 306 GHz
J-mixing scale chi^2/(4B): 17 Hz
Hyperfine energies for J = K = 1:
  F=0: Y = 0.500, E = -1.140 MHz
  F=1: Y = -0.250, E = 0.570 MHz
  F=2: Y = 0.050, E = -0.114 MHz
Inversion lines: factor f; satellite offsets (+ and -) in MHz
  J=1 K=1: f = 0.500, inner 0.684, outer 1.709
  J=2 K=1: f = -0.500, inner 0.733, outer 1.140
  J=2 K=2: f = 1.000, inner 1.465, outer 2.279
  J=3 K=2: f = 0.000, inner 0.000, outer 0.000
  J=3 K=3: f = 1.250, inner 1.899, outer 2.564
Fraction of total strength: main, each inner, each outer
  J=1: 0.5000, 0.1389, 0.1111
  J=2: 0.7963, 0.0519, 0.0500
  J=3: 0.8935, 0.0268, 0.0265
MODEL ASYMMETRIC TOP, J = 2
A, B, C = 10.0, 6.0, 4.0 GHz
chi_aa, chi_bb, chi_cc = 3.0, -1.0, -2.0 MHz
mixed component chi_ab = 0.8 MHz
Level: energy (GHz); <Ja^2>, <Jb^2>, <Jc^2>; G (MHz)
  2_02: 29.417; 0.1102, 2.3780, 3.5119; -3.0237
  2_12: 32.000; 1.0000, 1.0000, 4.0000; -2.0000
  2_11: 38.000; 1.0000, 4.0000, 1.0000; -1.0000
  2_21: 50.000; 4.0000, 1.0000, 1.0000; 3.0000
  2_20: 50.583; 3.8898, 1.6220, 0.4881; 3.0237
checks complete
```
